# Fraction of dopants in mutual nearest-neighbour pairs

Two impurities form a **mutual pair** when each is the nearest neighbour of the other. For impurities placed at random in three dimensions, the expected fraction that belongs to such pairs is $16/27$, whatever their density. This page derives that fraction, the distribution of pair separations, and the mean size of the clusters built around the pairs.

## Premises and conventions

1. Each available lattice site holds an impurity with the same probability $x$, independently of all other sites.
2. The mean impurity density $N$ is uniform. Distances are treated in the continuum limit: the site density goes to infinity and $x$ goes to zero at fixed $N$.
3. The crystal is so large that impurities near its surface form a vanishing fraction of the total.

Distances are measured between impurity centres. The charge states of the impurities do not enter, because the definition of a mutual pair uses positions alone. Compensation therefore leaves the results unchanged as long as premises 1 to 3 hold.

## Step 1: probability that a region is empty

Let a region of volume $V$ contain $M$ sites. The mean number of impurities in it is $s = Mx$, which equals $NV$ in the continuum limit. By premise 1 the region is empty with probability

$$
(1-x)^M=\left(1-\frac{s}{M}\right)^M .
$$

In the continuum limit $M\to\infty$ at fixed $s$, so that

$$
P_\text{empty}(V)=\lim_{M\to\infty}\left(1-\frac{s}{M}\right)^M=e^{-NV}.
$$

Site occupations are independent. Knowing that impurities sit at two particular points therefore does not change the probability that the rest of a region is empty.

The probability of finding an impurity in a volume element $d^3r$ is $N\,d^3r$ to first order. The probability that two impurities lie at the same distance from a third is zero in the continuum limit, so each impurity has one well-defined nearest neighbour.

## Step 2: condition for a mutual pair

Choose an impurity A and put the origin there. Suppose that an impurity B lies at distance $r$ from A. Two conditions make them a mutual pair:

- B is the nearest neighbour of A if no other impurity lies in the ball of radius $r$ around A.
- A is the nearest neighbour of B if no other impurity lies in the ball of radius $r$ around B.

Both hold together when the union of the two balls contains no third impurity. The balls overlap, so the volume that must be empty is that of the union, $U(r)$, and not the sum of the two ball volumes.

## Step 3: volume of the union

Put A at $z=0$ and B at $z=r$ on the $z$ axis. The plane $z=r/2$ cuts the overlap into two equal caps. The cap with $z>r/2$ belongs to the ball around A, and its cross-section at height $z$ is a disc of area $\pi(r^2-z^2)$. Its volume is

$$
\int_{r/2}^{r}\pi(r^2-z^2)\,dz
=\pi r^3\left(\frac12-\frac{7}{24}\right)
=\frac{5\pi}{24}r^3 .
$$

The overlap is twice this, $5\pi r^3/12$. Subtracting it once from the sum of the ball volumes gives

$$
U(r)=2\cdot\frac{4\pi}{3}r^3-\frac{5\pi}{12}r^3
=\frac{9\pi}{4}r^3 .
$$

## Step 4: the fraction in mutual pairs

The probability that B lies in the shell between $r$ and $r+dr$ around A is $4\pi r^2N\,dr$. The probability that the union holds no third impurity is $e^{-NU(r)}$. By independence the two factors multiply, so the probability that A belongs to a mutual pair with separation between $r$ and $r+dr$ is

$$
g(r)\,dr=4\pi N r^2\exp\left(-\frac{9\pi N}{4}r^3\right)dr .
$$

A has one nearest neighbour, so the events for different positions of B exclude each other and their probabilities add. With $u=9\pi N r^3/4$, we have $du=(27\pi N/4)\,r^2dr$, and

$$
p_3=\int_0^\infty g(r)\,dr
=\frac{4\pi N}{27\pi N/4}\int_0^\infty e^{-u}\,du
=\boxed{\frac{16}{27}} .
$$

The density has cancelled. In decimals, $p_3$ is 0.5926.

This is also the expected fraction of impurities in mutual pairs, since the expected number of paired impurities is the sum of their individual probabilities. Each pair contains two impurities, so the number density of pairs is

$$
N_\text{pair}=\frac12\,p_3N=\frac{8}{27}N .
$$

## Step 5: distribution of pair separations

Dividing $g(r)$ by $p_3$ gives the normalised probability density of the separation within mutual pairs:

$$
f(r)=\frac{27\pi N}{4}\,r^2\exp\left(-\frac{9\pi N}{4}r^3\right).
$$

Three characteristic lengths follow.

**Most probable separation.** Setting $f'(r)=0$ for $r>0$ gives $2=(27\pi N/4)\,r^3$. Hence

$$
r_\text{mode}=\left(\frac{8}{27\pi N}\right)^{1/3}.
$$

**Median separation.** The probability that the separation is below $R$ is $1-\exp(-9\pi NR^3/4)$. Setting this to $1/2$ gives

$$
r_\text{med}=\left(\frac{4\ln 2}{9\pi N}\right)^{1/3}.
$$

**Mean separation.** The same substitution $u=9\pi Nr^3/4$ gives

$$
\langle r\rangle_\text{pair}
=\left(\frac{9\pi N}{4}\right)^{-1/3}\int_0^\infty u^{1/3}e^{-u}\,du
=\Gamma\!\left(\tfrac43\right)\left(\frac{9\pi N}{4}\right)^{-1/3}.
$$

For comparison, consider the nearest-neighbour distance of every impurity, paired or not. Now the ball around A alone must be empty, so $9\pi/4$ in the exponent is replaced by $4\pi/3$. The density of this distance is $4\pi Nr^2\exp(-4\pi Nr^3/3)$, and its mean is

$$
\langle r\rangle_\text{all}=\Gamma\!\left(\tfrac43\right)\left(\frac{4\pi N}{3}\right)^{-1/3}.
$$

The ratio $\langle r\rangle_\text{pair}/\langle r\rangle_\text{all}=(16/27)^{1/3}$ is less than one: mutual pairs are closer, on average, than nearest neighbours in general.

The reason appears when $g(r)$ is divided by the density for all impurities:

$$
P(\text{mutual}\mid r)=\exp\left(-\frac{11\pi N}{12}r^3\right).
$$

This is the probability that an impurity whose nearest neighbour lies at distance $r$ is in a mutual pair. The exponent contains the part of B's ball that lies outside A's ball, with volume $9\pi r^3/4-4\pi r^3/3=11\pi r^3/12$. The probability falls as $r$ grows, which favours close pairs.

## Step 6: one and two dimensions

The same argument applies on a line or in a plane, with $N$ now a number per length or per area. Let a ball have content $v_dr^d$ and the union of two balls content $u_dr^d$. The shell contributes $N\,d\,v_dr^{d-1}dr$, so

$$
p_d=\int_0^\infty N\,d\,v_d\,r^{d-1}e^{-Nu_dr^d}\,dr=\frac{v_d}{u_d}.
$$

**Two dimensions.** The overlap of the two discs consists of two circular segments and has area $(2\pi/3-\sqrt3/2)\,r^2$. The union therefore has $u_2=4\pi/3+\sqrt3/2$, and

$$
p_2=\frac{\pi}{4\pi/3+\sqrt3/2}=\frac{6\pi}{8\pi+3\sqrt3}.
$$

In decimals, $p_2$ is 0.6215.

**One dimension.** The intervals around A and B each have length $2r$ and overlap over a length $r$. Thus $v_1=2$, $u_1=3$ and $p_1=2/3$.

The one-dimensional value has a separate check. The gaps between successive impurities on a line are independent and identically distributed. A gap joins a mutual pair when it is the shortest of three consecutive gaps, which by symmetry has probability $1/3$. There is one gap per impurity, and each such gap accounts for two paired impurities, so the fraction is again $2/3$.

## Step 7: clusters around the pairs

Draw an arrow from every impurity to its nearest neighbour. Impurities connected by arrows, in either direction, form a cluster.

Follow the arrows from any impurity. If A points to B, then B's nearest-neighbour distance cannot exceed the distance AB, because A itself is a candidate. The distances along the path therefore never increase. In a finite crystal the path must eventually revisit an impurity and close into a cycle. Around a cycle the distances cannot decrease, so they are all equal. Since no impurity has two neighbours at equal distance, the cycle consists of two impurities pointing at each other: a mutual pair.

Every path thus ends in a mutual pair. Two impurities joined by an arrow end in the same pair, so each cluster contains one pair and the density of clusters equals $N_\text{pair}$. The mean number of impurities per cluster, defined as the ratio of the two densities, is

$$
\frac{N}{N_\text{pair}}=\frac{27}{8}.
$$

## Illustration: dilute Mn in ZnTe

Consider a ZnTe crystal with a given Mn density $N$ of 10¹⁸ cm⁻³, and let the Mn positions obey premises 1 to 3. To count close pairs, introduce an assumed interaction range $R$ of 2 nm. It is a parameter of the model, not a measured property of Mn in ZnTe.

The formulas above give:

- **Fraction of Mn in mutual pairs:** 0.593
- **Density of mutual pairs:** 2.96 × 10¹⁷ cm⁻³
- **Most probable pair separation:** 4.55 nm
- **Median pair separation:** 4.61 nm
- **Mean pair separation:** 4.65 nm
- **Mean nearest-neighbour distance of all Mn:** 5.54 nm

The fraction of all Mn atoms that belong to mutual pairs with separation below $R$ is

$$
F(R)=\frac{16}{27}\left[1-\exp\left(-\frac{9\pi N}{4}R^3\right)\right].
$$

Its value here is 0.0326, which corresponds to a close-pair density $NF(R)/2$ of 1.63 × 10¹⁶ cm⁻³. A Mn atom whose nearest Mn neighbour lies at distance $R$ is in a mutual pair with probability 0.977.

In this model, then, more than half of the Mn atoms are in mutual pairs, but fewer than a tenth are in pairs closer than the assumed interaction range.